# Hidden trap occupation and switching rates from noisy telegraph data

## What symmetry fixes

A single oxide trap is empty (state 0) or filled (state 1). It captures an electron at rate $k_c$ and emits it at rate $k_e$, both constant in time. The state is read at intervals $\Delta t$. Let $p_{01}$ be the probability that a trap empty at one reading is filled at the next, and $p_{10}$ the reverse. Reading $p_{01}/\Delta t$ as the capture rate misses excursions that fit between readings. The ratio of apparent to true rate is dimensionless, so it can depend only on $k_c\Delta t$ and $k_e\Delta t$.

Let $f$ be the stationary filled fraction. Upward and downward traffic balance both per unit time and per interval:
$$(1-f)k_c=fk_e,\qquad (1-f)p_{01}=fp_{10}.$$
Dividing the second equality by the first gives $p_{01}/k_c=p_{10}/k_e$. Both rates are therefore reduced by one common factor. A two-state trap also has a single relaxation rate, $s=k_c+k_e$, as the next section shows, so the factor is a function of $x=s\Delta t$ alone.

## Model and transition matrix

The filled probability $q(t)$ obeys
$$\dot q=k_c(1-q)-k_eq=k_c-sq .$$
Its stationary value is $f=k_c/s$. Subtracting it gives $d(q-f)/dt=-s(q-f)$, hence $q(t)=f+[q(0)-f]e^{-st}$. Starting empty, $q(0)=0$, yields $p_{01}$; starting filled, $q(0)=1$, yields $p_{10}=1-q(\Delta t)$:
$$p_{01}=\frac{k_c}{s}(1-e^{-x}),\qquad p_{10}=\frac{k_e}{s}(1-e^{-x}).$$
The common factor is thus
$$\phi(x)=\frac{p_{01}}{k_c\Delta t}=\frac{1-e^{-x}}{x}.$$
For $x\ll1$ it is $1-x/2$ to first order. For $x\gg1$ it tends to $1/x$, and successive readings become independent.

Adding the two probabilities gives $p_{01}+p_{10}=1-e^{-x}$, so the inverse is
$$s=-\frac{\ln(1-p_{01}-p_{10})}{\Delta t},\qquad k_c=\frac{s\,p_{01}}{p_{01}+p_{10}},\qquad k_e=\frac{s\,p_{10}}{p_{01}+p_{10}} .$$
It requires $0<p_{01}+p_{10}<1$. A fitted sum of one or more corresponds to no two-state process with constant rates.

The measured current is $y_n=\mu_{X_n}+\eta_n$, where $X_n$ is the state at reading $n$. The noise values $\eta_n$ are independent and Gaussian, with the same standard deviation $\sigma$ in both states. The reading is instantaneous. Write $b_n(i)$ for the Gaussian density of $y_n$ in state $i$, $P_{ij}$ for the transition matrix and $\rho_i$ for the initial probabilities.

## Scaled recursions

The joint density of a path and its data is
$$p(X,Y)=\rho_{X_1}b_1(X_1)\prod_{n=2}^{N}P_{X_{n-1}X_n}b_n(X_n).$$
Its sum over $2^N$ paths is the likelihood $L$. The recursion replaces that sum by work linear in $N$.

Let $\alpha_n(i)$ be the probability of state $i$ given readings $1$ to $n$. Predict with $P$, multiply by the density of the new reading, and normalize:
$$\alpha_n(j)=\frac{b_n(j)}{c_n}\sum_i\alpha_{n-1}(i)P_{ij},\qquad c_n=\sum_j b_n(j)\sum_i\alpha_{n-1}(i)P_{ij}.$$
For $n=1$ the sum over $i$ is replaced by $\rho_j$. The normalizer $c_n$ is the density of $y_n$ given the earlier readings. The chain rule of probability then gives $L=\prod_nc_n$ and $\ln L=\sum_n\ln c_n$.

Define the backward quantity with the same scale factors:
$$\beta_n(i)=\frac{p(y_{n+1},\ldots,y_N\mid X_n=i)}{c_{n+1}\cdots c_N},\qquad \beta_N(i)=1.$$
Summing over the next state, and moving $c_{n+1}$ out of the denominator, gives
$$\beta_n(i)=\frac1{c_{n+1}}\sum_jP_{ij}b_{n+1}(j)\beta_{n+1}(j).$$

Given $X_n$, later readings are independent of earlier ones. Therefore
$$p(X_n=i,Y)=\bigl[\alpha_n(i)c_1\cdots c_n\bigr]\bigl[\beta_n(i)c_{n+1}\cdots c_N\bigr]=\alpha_n(i)\beta_n(i)L .$$
Division by $L$ gives the posterior occupation $\gamma_n(i)=\alpha_n(i)\beta_n(i)$. For a pair of successive states,
$$p(X_n=i,X_{n+1}=j,Y)=\alpha_n(i)c_1\cdots c_n\,P_{ij}b_{n+1}(j)\,\beta_{n+1}(j)c_{n+2}\cdots c_N .$$
One factor, $c_{n+1}$, is absent from the product, so division by $L$ leaves it in the denominator:
$$\xi_n(i,j)=\frac{\alpha_n(i)P_{ij}b_{n+1}(j)\beta_{n+1}(j)}{c_{n+1}} .$$

## Parameter updates

Let $\theta$ be the current parameters and $\theta'$ a trial set. Define $Q(\theta'|\theta)=\sum_Xp(X|Y,\theta)\ln p(X,Y|\theta')$. Then
$$\ln\frac{L(\theta')}{L(\theta)}=\ln\sum_Xp(X|Y,\theta)\frac{p(X,Y|\theta')}{p(X,Y|\theta)}\ge Q(\theta'|\theta)-Q(\theta|\theta).$$
The equality holds because $p(X|Y,\theta)=p(X,Y|\theta)/L(\theta)$. The inequality is Jensen's, since the logarithm is concave. Maximizing $Q$ over $\theta'$ makes the right side nonnegative, so this expectation-maximization (EM) step cannot lower the likelihood.

The part of $Q$ containing $P$ is $\sum_{ij}\Xi_{ij}\ln P_{ij}$, with $\Xi_{ij}=\sum_n\xi_n(i,j)$ summed over all records. A multiplier $\lambda_i$ for each constraint $\sum_jP_{ij}=1$ gives $\Xi_{ij}/P_{ij}=\lambda_i$, and summing over $j$ fixes $\lambda_i$:
$$P_{ij}=\frac{\Xi_{ij}}{\sum_l\Xi_{il}} .$$
The Gaussian part is $-M\ln\sigma-\sum_{n,i}\gamma_n(i)(y_n-\mu_i)^2/(2\sigma^2)$ plus a constant, where $M$ counts all readings. Setting its derivatives with respect to $\mu_i$ and $\sigma$ to zero gives
$$\mu_i=\frac{\sum_n\gamma_n(i)y_n}{\sum_n\gamma_n(i)},\qquad \sigma^2=\frac1M\sum_{n,i}\gamma_n(i)(y_n-\mu_i)^2 .$$
The initial probability $\rho_i$ is the mean of $\gamma_1(i)$ over records, by the same multiplier argument.

At $\theta'=\theta$ the slopes of $Q$ and $\ln L$ agree:
$$\nabla\ln L=\frac1L\sum_X\nabla p(X,Y)=\sum_Xp(X|Y)\nabla\ln p(X,Y).$$
An interior fixed point is therefore a stationary point of the likelihood. It need not be the highest one. While $p_{01}+p_{10}<1$, the map from $P$ to the rates is one-to-one, so the best $P$ gives the best rates.

```
choose levels, sigma, P, rho
repeat
    for each record:
        forward pass:  alpha, c
        backward pass: beta, using the same c
        accumulate gamma and xi sums
    logL = sum of log c
    stop if the gain in logL is below tolerance
    update P, levels, sigma, rho
require 0 < p01 + p10 < 1
s  = -log(1 - p01 - p10) / dt
kc = s*p01/(p01 + p10);  ke = s*p10/(p01 + p10)
```

## Cost, stability and standard errors

For $K$ states one EM iteration costs of order $K^2M$ operations. Keeping the forward vectors takes $KM$ numbers. Records can be processed side by side, which suits array languages.

Without scaling, the entries of the forward vector sum to the likelihood of the readings so far. Because the $b_n$ are densities, this sum can shrink or grow exponentially, depending on the unit of current. With currents in nA it shrinks here. In the first 300-reading record of the example below, $\ln L=-1107.6$, or $-3.69$ per reading on average. The smallest positive double-precision number has logarithm about $-744$, so underflow is expected near reading $744/3.69\approx202$. The unscaled vector became zero at reading 203. The scaled recursion finished the record.

The logarithm has its own conditioning. Let $p=p_{01}+p_{10}$. Differentiating $s=-\ln(1-p)/\Delta t$ and using $1-p=e^{-x}$,
$$\frac{\delta s}{s}=\frac{\delta p}{s\Delta t(1-p)}=\frac{e^x}{x}\,\delta p .$$
For fixed $\delta p$ the factor $e^x/x$ is smallest at $x=1$, since its logarithmic derivative is $1-1/x$. At large $x$ it grows exponentially: slow sampling is correctable in principle but soon useless. At fixed trace length $\delta p$ also depends on $\Delta t$, so $x=1$ is not a general optimum.

Standard errors come from the gradients $g_r=\nabla\ln L_r$ of separate records. Differentiating $\int L_r\,dY=1$ once gives $\langle g_r\rangle=0$. A second differentiation gives $\langle g_rg_r^T\rangle=-\langle\nabla\nabla\ln L_r\rangle$. Thus $\sum_rg_rg_r^T$ estimates minus the second-derivative matrix of the total log-likelihood, and its inverse estimates the parameter covariance for many independent records and a correct model. It does not include the bias of a wrong model.

## Three ways to miss or invent events

**Sampling.** In noiseless readings, a run of empty states ends with probability $p_{01}$ at each step. Its length is geometric, with mean $\sum_{m\ge1}m(1-p_{01})^{m-1}p_{01}=1/p_{01}$ readings. The apparent dwells are thus $\Delta t/p_{01}$ and $\Delta t/p_{10}$. Per interval the expected number of visible switches is $2(1-f)p_{01}$, against $2(1-f)k_c\Delta t$ true ones, so the visible fraction is again $\phi(x)$.

**Dead time.** Suppose instead that a detector ignores every dwell shorter than $t_d$. Let an apparent empty dwell begin with an empty dwell of at least $t_d$, and end at the start of the next filled dwell of at least $t_d$. Write $\tau_c=1/k_c$ and $\tau_e=1/k_e$ for the true mean empty and filled dwells.

The first empty dwell has mean $t_d+\tau_c$, because an exponential dwell has no memory. The next filled dwell is long with probability $r=e^{-k_et_d}$. If it is short, with conditional mean $m$, it is absorbed together with the following empty dwell of mean $\tau_c$. The mean number of absorbed pairs is $\sum_{j\ge0}j(1-r)^jr=(1-r)/r$, so
$$T_0=t_d+\tau_c+\frac{1-r}{r}(m+\tau_c).$$
Splitting the mean filled dwell into short and long parts gives $\tau_e=(1-r)m+r(t_d+\tau_e)$, hence $(1-r)m=(1-r)\tau_e-rt_d$. On insertion the two $t_d$ terms cancel:
$$T_0=\tau_c+\frac{1-r}{r}(\tau_c+\tau_e)=(\tau_c+\tau_e)e^{k_et_d}-\tau_e .$$
Exchanging the states gives
$$T_1=(\tau_c+\tau_e)e^{k_ct_d}-\tau_c .$$
To first order in $t_d$, $T_0=\tau_c+t_d(1+\tau_c/\tau_e)$. The longer dwell gains more time, but the relative lengthening, $t_d(1/\tau_c+1/\tau_e)$, is the same for both dwells at this order.

Inverting these means can be ambiguous. For $\tau_c=\tau_e=\tau$ they become $T=2\tau e^{t_d/\tau}-\tau$, which diverges both for $\tau\to0$ and for $\tau\to\infty$. Every $T$ above the minimum therefore has at least two solutions, one slow and one fast.

**Thresholding noisy readings.** A midpoint threshold mislabels a reading with probability $\epsilon=\Phi(-|\mu_0-\mu_1|/2\sigma)$, where $\Phi$ is the normal cumulative distribution. Let $J_{ij}=f_iP_{ij}$, with $f_0=1-f$ and $f_1=f$. Let $E$ have $1-\epsilon$ on its diagonal and $\epsilon$ off it. Since the noise values are independent, the joint probability of successive labels is
$$\Lambda_{uv}=\sum_{ij}E_{iu}J_{ij}E_{jv},\qquad \Lambda=E^TJE .$$
The apparent empty dwell is $\Delta t(\Lambda_{00}+\Lambda_{01})/\Lambda_{01}$, the time labelled empty divided by the number of exits. False switches shorten it, while missed switches lengthen it.

## Worked example

The device is a silicon transistor with a $50\times50$ nm gate and 2.0 nm of SiO$_2$, at 300 K. It carries 1000 nA with transconductance 5.0 µS. If one trapped electron acts as a uniform charge sheet at the channel interface, it shifts the threshold voltage by $q/(AC_{ox})=3.71$ mV, with $A$ the gate area and $C_{ox}=3.9\,\varepsilon_0/(2.0\text{ nm})$. The current falls by $5.0\text{ µS}\times3.71\text{ mV}=18.6$ nA.

The noise is 8.0 nA rms. The true times are $\tau_c=2.00$ ms and $\tau_e=0.50$ ms, and $\Delta t=0.20$ ms. Hence $f=0.5/2.5=0.20$ and $x=2.5\times0.2=0.50$. The dwells are drawn in continuous time, without using $P$. A 24 s trace is cut into 400 records of 300 readings; the 399 links between records are dropped.

For eight readings, the sum over all 256 paths and the recursion both give $\ln L=-27.287388627$. On the full data EM stopped after 29 updates. The likelihood slope there corresponds to a remaining step of at most 0.0032 standard errors in any parameter.

The fit gives $p_{01}=0.07635$ and $p_{10}=0.31301$. Their sum is 0.38936, so
$$s=-\frac{\ln(0.61064)}{0.2\text{ ms}}=2.466\text{ ms}^{-1}.$$
The shares of the two probabilities then give $k_c=0.484$ and $k_e=1.983$ ms$^{-1}$, with relative standard errors 1.8% and 1.6%. The corresponding times are 2.07 and 0.504 ms. The capture rate lies 3.3% below its true value, about 1.9 standard errors. Reading $p/\Delta t$ as a rate gives 0.382 and 1.565 ms$^{-1}$, which are 24% and 22% below the true values.

Keeping every second reading of the same trace raises $x$ to 1. The logarithm still gives 0.483 and 1.985 ms$^{-1}$, with standard errors 2.5% and 2.1%, while $p/\Delta t$ falls to 0.307 and 1.262 ms$^{-1}$. The correction removes the sampling bias, but the lost readings cost precision.

The mean posterior filled fraction is 0.196, against 0.197 in the hidden trace. The fraction of wrongly assigned states measures what each ingredient adds:

- Midpoint threshold: 12.2%.
- One reading, weighted by the fitted occupation: 8.8%.
- Forward pass, using past and present: 6.8%.
- Forward and backward passes, using the whole record: 5.3%.

The posterior predicts its own error as the mean of the smaller of $\gamma_n(0)$ and $\gamma_n(1)$. This is 5.4%, close to the actual 5.3%.

## Reading the event biases

A separate count over 360 s, containing the 24 s trace, finds 225,914 visible switches out of 286,874. Their ratio is 0.788, against $\phi(0.5)=0.787$. The noiseless sampled dwells are 2.55 and 0.640 ms; the law gives 2.54 and 0.635 ms.

With a dead time of 0.2 ms, the empty-dwell law gives $2.5e^{0.4}-0.5=3.23$ ms, and the simulation also gives 3.23 ms. For the filled dwell, $2.5e^{0.1}-2=0.763$ ms, against 0.767 ms simulated. A dead time equal to the sampling interval thus produces a different bias: the empty dwell is 61% too long, compared with 27% for sampling.

Thresholding reverses the sign. Here $\epsilon=0.123$. A switch of label arises either from an unchanged state with one mislabelled reading, or from a changed state with both readings right or both wrong. Detailed balance makes $J_{01}=J_{10}=0.8\times0.0787=0.063$, so
$$\Lambda_{01}=\epsilon(1-\epsilon)(0.874)+[(1-\epsilon)^2+\epsilon^2](0.063)=0.0943+0.0494=0.1437 .$$
The first term, about two thirds of the total, is false. The fraction labelled empty is $0.8(0.877)+0.2(0.123)=0.726$. The apparent empty dwell is then $0.2\times0.726/0.1437=1.01$ ms, half the true one. The filled dwell is 0.381 ms. Simulation gives 1.01 and 0.382 ms.

Without noise the apparent empty dwell is 2.54 ms, and at this noise it is 1.01 ms. Since the law is continuous in $\epsilon$, some intermediate noise returns the true 2.00 ms by cancellation. A plausible mean dwell is therefore no evidence that the events were detected correctly.

The trap energy responds differently. With one empty state and two filled spin states, equilibrium gives $f/(1-f)=2e^{-(E_T-E_F)/kT}$, where $E_T$ is the trap level and $E_F$ the local Fermi level of the channel beside the trap. Since $f/(1-f)=k_c/k_e=\tau_e/\tau_c$,
$$E_T-E_F=kT\ln\frac{2\tau_c}{\tau_e}.$$
The true times give $25.85\ln8=53.8$ meV. The fit gives $54.4\pm0.5$ meV, where the error is statistical only. For an assumed mobility of 200 cm$^2$/Vs the drain voltage is 14.5 mV, so the local Fermi level can differ from that of the source by up to 14.5 meV. Referring the trap energy to the source therefore requires the trap's position along the channel. Pure sampling loss cancels in the ratio, whereas dead-time dwells give 55.2 meV and thresholded dwells 43.1 meV. Omitting the spin factor would lower the true-time result by 17.9 meV.

## Failure modes

**Detector averaging.** If each reading is the mean over the preceding interval, intermediate currents appear that the model lacks. With the hidden trace and added noise held fixed, refitting lowers $k_c$ by 15.7% and $k_e$ by 14.8% relative to the main fit. The logarithm does not repair this. A sharper model must carry the time spent filled within each interval.

**Correlated noise.** With the hidden trace and noise variance held fixed, a correlation of 0.2 between successive noise values changes $k_c$ by $-0.3$% and $k_e$ by $-7.9$%. New noise was drawn, so a change of one or two percent is not significant; the change in $k_e$ is several standard errors.

**Labels and local maxima.** Exchanging all state labels leaves the likelihood unchanged. Physics must name the states: here the filled trap has the lower current. Several starting points guard against a poor local maximum, without proving that the best was found.

**Real devices.** The geometry, current and millisecond times are rough but plausible values for a small transistor; trap times in real oxides span many decades. The noise is high. Thermal noise is about 0.05 nA in the band $1/(2\Delta t)=2500$ Hz, which is the noise bandwidth of an average over the full interval. A nearly instantaneous reading with aperture $t_a$ has bandwidth $1/(2t_a)$, so its thermal noise grows as $t_a^{-1/2}$: about 0.5 nA at 2 µs, and 8 nA only near 9 ns. For microsecond apertures most of the assumed 8 nA would have to come from other sources. It is a test value that makes the two current levels overlap, not a prediction for this device. The charge-sheet step is also idealized. For a charge sheet inside the oxide the threshold shift is proportional to its distance from the gate, so a sheet 0.5 nm from the channel interface gives a step one quarter smaller. Placing the channel charge a rough 1 nm deep in the silicon does not change the step of an interface sheet at fixed transconductance. The threshold shift stays $q/(AC_{ox})$, and the sheet removes only 0.86 of a channel electron, the ratio of the series capacitance of oxide and silicon layer to $C_{ox}$. The 17% larger step in the output line on inversion depth belongs to a charge lying at the depth of the channel charge itself, which removes one full electron. It does not apply to an oxide trap. Uneven current paths can also change the step. The fit does not rely on this estimate, because it determines the levels from the data.

Constant rates are a stricter demand. For a rough 0.5 eV thermal barrier, $k\propto e^{-E_b/kT}$ gives $d\ln k/dT=E_b/(kT^2)$, or 6.4% per kelvin. For a trap 0.5 nm deep, if added gate voltage falls wholly across the oxide, a quarter of it shifts the trap level. The time ratio then drifts by 1.0% per millivolt. This is a low estimate. With the channel charge 1 nm deep, the fraction becomes $(0.25+0.167)/1.167=0.36$, or 1.4% per millivolt, and the finite density of channel states raises it further. Either drift can exceed the statistical error of the 24 s trace.

The two-state assumption may fail outright. At a rough density of $2\times10^{10}$ active traps per cm$^2$, randomly placed, the chance of at least one further trap under this gate is 39%. Two independent traps need four states, and a two-state fit then has no simple meaning. By comparison, a rough tunnelling leakage of 0.1 A/cm$^2$ amounts to 0.0025 nA, and the inversion charge alone produces an oxide field of 1.0 MV/cm. The depletion charge adds to it: for channel doping between $5\times10^{17}$ and $5\times10^{18}$ cm$^{-3}$ the total is roughly 2 to 5 MV/cm, still below the rough breakdown scale of 10 MV/cm. The numerical output below lists the values used here.

## Numbers as computed

```
gate 50 x 50 nm, oxide 2.0 nm, T 300 K
current 1000 nA, transconductance 5.0 uS
threshold shift 3.712 mV, current step 18.56 nA
noise rms 8.0 nA, sampling time 0.20 ms
true capture, emission times 2.00, 0.50 ms
true filled fraction 0.200; x = 0.500
true p01, p10 per sample 0.07869, 0.31478
records 400, samples each 300, total 24.0 s
8 samples: ln L all paths -27.287388627, recursion -27.287388627
unscaled recursion zero at sample 203
scaled ln L of that 300-sample record -1107.569
EM iterations 29; ln L first -470009.5, last -445595.5
largest remaining score step 0.0032 standard errors
fitted levels 999.98, 981.38 nA; noise 7.995 nA
fitted p01, p10 0.07635, 0.31301
log rates: capture 0.4836, emission 1.9827 1/ms
relative standard errors 1.78, 1.57 %
log times: capture 2.068, emission 0.504 ms
p/dt rates: capture 0.3817, emission 1.5651 1/ms
filled fraction: posterior 0.1964, hidden truth 0.1967
state error: midpoint 12.24 %, single-sample Bayes 8.77 %
state error: forward only 6.78 %, forward-backward 5.32 %
forward-backward error predicted by posterior 5.37 %
dt 0.40 ms, log rates 0.4828, 1.9850 1/ms
dt 0.40 ms, standard errors 2.53, 2.08 %
dt 0.40 ms, p/dt rates 0.3068, 1.2615 1/ms
long trace 360 s: switches true 286874, seen 225914
seen fraction: law 0.7869, simulated 0.7875
sampled empty dwell: law 2.5415, simulated 2.5472 ms
sampled filled dwell: law 0.6354, simulated 0.6398 ms
dead time 0.2 ms, empty: law 3.2296, simulated 3.2308 ms
dead time 0.2 ms, filled: law 0.7629, simulated 0.7669 ms
midpoint flip probability 0.1230
threshold empty dwell: law 1.0108, simulated 1.0089 ms
threshold filled dwell: law 0.3811, simulated 0.3816 ms
kT 25.852 meV; true-rate trap energy 53.76 meV
fitted trap energy 54.40 +- 0.45 meV
trap energy from dead-time dwells 55.22 meV
trap energy from threshold dwells 43.13 meV
spin degeneracy term 17.92 meV
full-interval averaging shifts kc, ke by -15.7, -14.8 %
noise correlation 0.2 shifts kc, ke by -0.3, -7.9 %
rough barrier 0.5 eV: rate drift 6.45 % per K
rough depth 0.5 nm: time-ratio drift 0.97 % per mV
overdrive 0.20 V, its oxide field 1.00 MV/cm
mobility 200 cm2/Vs, implied drain voltage 14.5 mV
thermal noise 0.0535 nA in 2500 Hz
rough leakage 0.1 A/cm2: gate current 0.0025 nA
rough 1 nm inversion depth: step larger by 16.7 %
rough trap density 2e+10 /cm2: second-trap chance 39 %
```
